# The split-off component of the acceptor ground state

A hole is bound to a singly charged acceptor in a cubic semiconductor. Hole energy is counted positive into the valence band, so a bound state has $E<0$ and its binding energy is $-E$. The split-off band edge lies at $+\Delta$. In Gaussian units the six-component effective-mass Hamiltonian is

$$H_{ij}=\frac{\gamma_1}{2m}\Big[p^2\delta_{ij}+3\mu\big(p_ip_j-\tfrac13p^2\delta_{ij}\big)\Big]+\frac{\Delta}{3}\big(1-2\,\mathbf I\cdot\mathbf s\big)_{ij}-\frac{e^2}{\kappa r}\delta_{ij}.$$

The indices $i,j=x,y,z$ label the p-like Bloch orbitals, which carry angular momentum $I=1$. The spin is $s=\tfrac12$; both are measured in units of $\hbar$, and $\mathbf J=\mathbf I+\mathbf s$. The ion is a point charge screened by a constant $\kappa$.

The bands have been made spherical. In a cubic crystal $\gamma_2$ multiplies the two diagonal quadrupole terms and $\gamma_3$ the three off-diagonal ones. The average over the five is $\gamma=(2\gamma_2+3\gamma_3)/5$, and $\mu=2\gamma/\gamma_1$.

With lengths in $a^*=\hbar^2\kappa\gamma_1/(me^2)$ and energies in $R^*=me^4/(2\hbar^2\kappa^2\gamma_1)$, one has $\gamma_1\hbar^2/(2ma^{*2})=R^*$ and $e^2/(\kappa a^*)=2R^*$. The isotropic part becomes $-\nabla^2-2/r$, and the splitting enters as $\delta=\Delta/R^*$.

## (a) What band masses does this Hamiltonian contain?

**Solution.** For wave vector $\mathbf k$ the kinetic term is $k^2(1+\mu M)$ with

$$M=3\hat{\mathbf k}\hat{\mathbf k}^T-1 .$$

An orbital along $\mathbf k$ has $M=2$; the two transverse orbitals have $M=-1$.

Since $2\mathbf I\cdot\mathbf s=J(J+1)-2-\tfrac34$ equals $1$ for $J=\tfrac32$ and $-2$ for $J=\tfrac12$, the spin-orbit term is $0$ and $\delta$ respectively. If $k^2\ll\delta$, $J$ is a good label, and the expectation of $M$ is three times the longitudinal probability minus one. Quantized along $\mathbf k$:

- $J=\tfrac32$, $m_J=\pm\tfrac32$: longitudinal probability $0$, energy $(1-\mu)k^2$ (heavy hole).
- $J=\tfrac32$, $m_J=\pm\tfrac12$: probability $\tfrac23$, energy $(1+\mu)k^2$ (light hole).
- $J=\tfrac12$: probability $\tfrac13$, energy $\delta+k^2$ (split-off hole).

If $k^2\gg\delta$, spin-orbit coupling is negligible and the energies are $(1-\mu)k^2$ and $(1+2\mu)k^2$. Neither may be negative, or the kinetic energy would be unbounded below, and neither may vanish if the masses are to be finite. Hence $-\tfrac12<\mu<1$.

## (b) Which spin-angle functions can enter the ground state?

**Solution.** $H$ commutes with $\mathbf F=\mathbf L+\mathbf J$, where $\mathbf L$ is the envelope angular momentum. It also conserves envelope parity, because it is even in $\mathbf p$. The state that grows out of the 1s envelope at the band edge has $L=0$, $J=\tfrac32$, hence $F=\tfrac32$ and even $L$.

For $J=\tfrac32$, $F=\tfrac32$ allows $L=0,1,2,3$, of which $0$ and $2$ are even. For $J=\tfrac12$ it allows $L=1,2$, of which $2$ is even. There are therefore three functions:

$$|1\rangle=|L{=}0,J{=}\tfrac32\rangle,\quad |2\rangle=|L{=}2,J{=}\tfrac32\rangle,\quad |3\rangle=|L{=}2,J{=}\tfrac12\rangle .$$

Their radial factors are called $f$, $g$ and $h$, so that $\Psi=f|1\rangle+g|2\rangle+h|3\rangle$ and $\int_0^\infty(f^2+g^2+h^2)r^2dr=1$. The split-off band contributes $h$. It has no s-like part, because $L=0$ with $J=\tfrac12$ gives $F=\tfrac12$.

## (c) Find the matrix of $M$ between these functions.

**Solution.** In momentum space $M$ depends on direction only, is even, and is unchanged by a joint rotation of direction, orbital and spin. It therefore maps the three functions of given $F_z$ into themselves, as a constant $3\times3$ matrix.

Write $M=3P-1$, where $P=\hat{\mathbf k}\hat{\mathbf k}^T$ projects on the longitudinal orbital. A longitudinal state has the form $\hat{\mathbf k}\,\chi(\hat{\mathbf k})$ with $\chi$ a spinor. The factor $\hat{\mathbf k}$ is invariant under joint rotations, so $\chi$ itself must have total angular momentum $\tfrac32$, built from $\ell=1$ or $2$ and the spin. Even $L$ requires $\chi$ to be odd, so $\ell=1$. There is one such state, and $P=uu^\dagger$ with $u$ a unit vector.

The sizes of its components follow from the diagonal of $M$, which is $3|u_a|^2-1$.

1. For $L=0$ the angular function is constant, and the average of $\hat k_i\hat k_j$ is $\delta_{ij}/3$. Hence $M_{11}=0$.
2. Restricted to $J=\tfrac32$, $M$ has eigenvalues $\pm1$ by part (a), so its square is one. The block with rows $(0,q)$ and $(q^*,x)$ has the square
$$\begin{pmatrix}|q|^2&qx\\ q^*x&|q|^2+x^2\end{pmatrix}=\begin{pmatrix}1&0\\0&1\end{pmatrix},$$
so $|q|=1$ and $x=M_{22}=0$.
3. Restricted to $J=\tfrac12$, $M$ vanishes by part (a), so $M_{33}=0$.

Thus $|u_1|^2=|u_2|^2=|u_3|^2=\tfrac13$. The phases of the basis functions can be chosen to make all three components positive. The off-diagonal elements are then $3\cdot\tfrac13=1$:

$$M=\begin{pmatrix}0&1&1\\1&0&1\\1&1&0\end{pmatrix}.$$

The split-off function couples to each of the other two as strongly as they couple to each other.

## (d) Derive the radial equations and solve formally for $h$.

**Solution.** Let $\tilde f,\tilde g,\tilde h$ be the momentum-space radial functions. The kinetic operator turns them into

$$k^2[\tilde f+\mu(\tilde g+\tilde h)],\quad k^2[\tilde g+\mu(\tilde f+\tilde h)],\quad k^2[\tilde h+\mu(\tilde f+\tilde g)].$$

In the return to position space a component of angular momentum $L$ acquires the factor $i^L$ and the kernel $j_L(kr)$. With $\int_k\equiv\sqrt{2/\pi}\int_0^\infty k^2dk$,

$$f=\int_k j_0\tilde f,\qquad g=-\int_k j_2\tilde g,\qquad h=-\int_k j_2\tilde h .$$

The cross terms need $k^2j_0$ in terms of $j_2$ and the reverse. Write $d=d/dr$. The ladder relations $(d+\frac{L+1}{r})j_L=kj_{L-1}$ and $(-d+\frac Lr)j_L=kj_{L+1}$, each used twice, give

$$k^2j_0=\Big(d+\frac2r\Big)\Big(d+\frac3r\Big)j_2=\Big(d^2+\frac5r d+\frac3{r^2}\Big)j_2\equiv D_-j_2,$$

$$k^2j_2=\Big(-d+\frac1r\Big)(-d)\,j_0=\Big(d^2-\frac1r d\Big)j_0\equiv D_+j_0 .$$

In the first line $d$ acting on $3/r$ gives $-3/r^2$, and the product of the two fractions gives $6/r^2$.

The cross terms of the first equation are $\mu\int_k k^2j_0(\tilde g+\tilde h)=\mu D_-\int_k j_2(\tilde g+\tilde h)=-\mu D_-(g+h)$. In the second, $-\mu\int_k k^2j_2\tilde f=-\mu D_+f$. Between $g$ and $h$, both with $L=2$, $k^2$ becomes $-\Delta_2$, where $\Delta_L=d^2+\frac2rd-\frac{L(L+1)}{r^2}$. The result is

$$\Big(-\Delta_0-\frac2r-E\Big)f-\mu D_-(g+h)=0,$$

$$\Big(-\Delta_2-\frac2r-E\Big)g-\mu D_+f-\mu\Delta_2h=0,$$

$$\Big(-\Delta_2+\delta-\frac2r-E\Big)h-\mu D_+f-\mu\Delta_2g=0.$$

The functions are regular at the origin and decay at infinity. The last equation gives the third component:

$$h=\mu\Big(-\Delta_2+\delta-\frac2r-E\Big)^{-1}S,\qquad S=D_+f+\Delta_2g .$$

The inverse exists for $E<-\tfrac19$, because $-\Delta_2-2/r$ is the hydrogen d-wave operator, whose lowest eigenvalue is $-\tfrac19$. Both the s-like and d-like parts of the $J=\tfrac32$ wave feed $h$. Since $\delta$ multiplies only $\int h^2r^2dr$ in the energy functional, the first-order change of an eigenvalue gives

$$w_h\equiv\int_0^\infty h^2r^2dr=\frac{dE}{d\delta}.$$

Setting $h=0$ and dropping the third equation restores the four-band model.

## (e) What happens at zero splitting, and near the ion at any finite splitting?

**Solution.** At $\delta=0$, subtract the third equation from the second. The $f$ terms cancel, leaving for $q=g-h$

$$-(1-\mu)\Delta_2q-\frac2rq=Eq .$$

The lowest eigenvalue of this problem is $-1/[9(1-\mu)]$. If the ground level lies below that, $q=0$ and $g=h$. Spin is then a spectator, and the orbital triplet times two spin directions makes the level sixfold.

Near the origin with finite $\delta$, insert $f=f_0(1-ar)$, $g=br$, $h=cr$ and collect terms in $1/r$. One needs $\Delta_0r=2/r$, $\Delta_2r=-4/r$, $D_-r=8/r$ and $D_+f=af_0/r$:

$$2af_0-2f_0-8\mu(b+c)=0,$$

$$4b+4\mu c=\mu af_0,\qquad 4c+4\mu b=\mu af_0 .$$

The splitting is absent because $\delta h$ is of order $r$. The last two equations differ by $4(1-\mu)(b-c)=0$, so $b=c=\mu af_0/[4(1+\mu)]$. The first then reads $a-1=2\mu^2a/(1+\mu)$. Since $1+\mu-2\mu^2=(1-\mu)(1+2\mu)$,

$$a=\frac{1+\mu}{(1-\mu)(1+2\mu)},\qquad b=c=\frac{\mu f_0}{4(1-\mu)(1+2\mu)} .$$

In the four-band model $c$ is absent. Then $b=\mu af_0/4$ and $a-1=\mu^2a$, so $a=1/(1-\mu^2)$ and $b=\mu f_0/[4(1-\mu^2)]$. The two models have different cusps, however large the finite $\delta$ is. The Coulomb singularity involves wave vectors with $k^2\gg\delta$, for which $J$ is not a good label.

## (f) How does the four-band result emerge at large splitting?

**Solution.** Let $\psi_4=(f_4,g_4)$ be the normalized four-band ground state with energy $E_4$, and from here on let $S$ be built from it. Write the full state as $\psi_4+\chi$ in the $J=\tfrac32$ space, with $\chi$ orthogonal to $\psi_4$, plus $h$. Projecting the first two equations on $\psi_4$ gives $E-E_4=-\mu\langle S|h\rangle$. Eliminating $\chi$ turns the third into $(\delta+K)h=\mu S$, where $K$ contains $-\Delta_2-2/r-E$ and the return paths through $\chi$. Therefore

$$E-E_4=-\mu^2\langle S|(\delta+K)^{-1}|S\rangle .$$

For $\delta\to\infty$ the leading term is $-\mu^2\langle S|S\rangle/\delta$, and $h\to\mu S/\delta$ at fixed $r$. This form cannot hold down to the origin. With the four-band cusp,

$$S\to\frac{af_0-4b}{r}=\frac{(1-\mu)af_0}{r}=\frac{s_0}{r},\qquad s_0=\frac{f_4(0)}{1+\mu},$$

whereas the true $h$ vanishes there. The crossover radius is of order $\delta^{-1/2}$, where $k^2\sim\delta$.

The correction comes from high $k$, where $K$ is kinetic: $K\to ck^2$. The path from $h$ through $(f,g)$ and back has coupling $\mu k^2(1,1)$. The vector $(1,1)$ is an eigenvector of the $J=\tfrac32$ kinetic matrix with eigenvalue $(1+\mu)k^2$, so

$$c=1-\frac{2\mu^2}{1+\mu}=\frac{(1-\mu)(1+2\mu)}{1+\mu}.$$

The tail of $S$ follows from $j_2=3j_1/x-j_0$:

$$\int_0^\infty xj_2\,dx=3\int_0^\infty j_1dx-\int_0^\infty\sin x\,dx=3-1=2,$$

with a convergence factor understood. Hence $\tilde S\to\sqrt{2/\pi}\,2s_0/k^2$ in magnitude, and $k^2\tilde S^2\to8s_0^2/(\pi k^2)$. Replacing $1/\delta$ by $1/(\delta+ck^2)$ reduces the matrix element by

$$\frac{8s_0^2}{\pi}\int_0^\infty\frac{dk}{k^2}\,\frac{ck^2}{\delta(\delta+ck^2)}=\frac{8s_0^2}{\pi}\frac c\delta\frac{\pi}{2\sqrt{c\delta}}=\frac{4s_0^2\sqrt c}{\delta^{3/2}} .$$

To this order,

$$E\simeq E_4-\frac{\mu^2\langle S|S\rangle}{\delta}+\frac{4\mu^2f_4(0)^2\sqrt c}{(1+\mu)^2\,\delta^{3/2}} .$$

The half-integer power is the trace of the small core in which the four-band description fails.

## (g) Evaluate the state for a shallow acceptor in silicon, and compare germanium.

**Solution.** Rough silicon parameters are $\gamma_1=4.3$, $\gamma_2=0.34$, $\gamma_3=1.45$, $\kappa=11.4$ and $\Delta=44$ meV. They give

$$\mu=\frac{2(2\times0.34+3\times1.45)}{5\times4.3}=0.468,\qquad R^*=\frac{13606\ \text{meV}}{4.3\times11.4^2}=24.35\ \text{meV},$$

$a^*=0.0529\times4.3\times11.4=2.59$ nm and $\delta=44/24.35=1.81$.

The radial equations were diagonalized with each function expanded in 34 Gaussians $r^Le^{-\alpha r^2}$, with $\alpha$ rising from $0.01$ by factors of $1.8$. The results are

- four-band model: $E=-1.2512\,R^*$, binding 30.5 meV;
- with $h$: $E=-1.3335\,R^*$, binding 32.5 meV ($5.2\times10^{-21}$ J).

In the spherical model the split-off band adds 2.0 meV, or 6.6% of the four-band binding; with cubic warping the gain is several times larger, as shown below. The weights of $f,g,h$ are $0.914$, $0.069$ and $0.016$, and the mean radius is 2.98 nm. Diagonalizing the six-component Hamiltonian in Gaussians with $L=1$ and $3$ puts the lowest odd state at about $-0.44\,R^*$, well above this quartet.

The ratio $h/g$ falls from $0.0343/0.0365=0.94$ at $r=0.1a^*$ to $0.0897/0.1444=0.62$ at $a^*$ and $0.0051/0.0155=0.33$ at $4a^*$. Near the ion the two d-like parts of the model are almost equal, as part (e) requires. In real silicon $0.1a^*=0.26$ nm is about a bond length, where the effective-mass description is no longer reliable.

With $\mu$ fixed and $\delta$ set to zero, the energy is $-1.3852\,R^*$ and $g$ and $h$ each have weight $0.051$. Silicon thus has $0.0823/0.1340=61\%$ of the energy gain available at zero splitting.

The large-$\delta$ series is useless here. Its coefficients, from the four-band solution, are $0.754$ for $-1/\delta$ and $2.85$ for $\delta^{-3/2}$. One correction gives $-1.67\,R^*$, two give $-0.49\,R^*$. The core radius $\delta^{-1/2}=0.74a^*$ is comparable with the state itself.

Rough germanium parameters, $\gamma_1=13.4$, $\gamma_2=4.2$, $\gamma_3=5.7$, $\kappa=16$ and $\Delta=290$ meV, give $\mu=0.761$, $R^*=3.97$ meV and $\delta=73$. The binding rises from 8.83 to 8.99 meV, and $w_h$ is $5\times10^{-4}$. The series gives 9.07 meV with one correction and 8.92 meV with two, on either side of the full solution.

Real silicon departs from the spherical model by much more than 2.0 meV. Cubic warping has no first-order effect on the quartet: it is a rank-four tensor, and a level with $F=\tfrac32$ supports ranks up to three. Diagonalization with the unaveraged $\gamma_2,\gamma_3$ nevertheless adds about 10 meV with $L=0,2,4$ and about 12.7 meV with even $L$ up to 12, where it has nearly converged. The binding is then about 45 meV and the mean radius 2.2 nm. The warped four-band model binds by only 33.6 meV, so with warping the split-off band adds about 11.6 meV and carries a weight of $0.08$. The spherical average thus understates its role in silicon by a factor of five to six. One feature the average removes is the very heavy band along $[110]$ for $k^2\gg\delta$, whose coefficient $\gamma_1+\gamma_2-3\gamma_3=0.29$ replaces $\gamma_1(1-\mu)=2.29$. In germanium, warping with $L\le8$ raises the four-band and six-band bindings to about 9.4 and 9.8 meV. Screening is also incomplete close to the ion. An added attraction $-(e^2/r)(1-1/\kappa)e^{-r/\lambda}$ with a rough $\lambda=0.1$ nm gives 6.7 meV in first order. By the variational principle this is only a lower bound on the extra binding within the model, and a poor one: the well is strong enough to pull the wave function inward, so first-order theory fails. Diagonalization in the spherical model gives about 37 meV for $\lambda=0.1$ nm, 3 meV for $0.05$ nm and some 270 meV for $0.15$ nm. Its range is also shorter than a bond length, where the effective-mass equation does not hold, so no reliable correction for real silicon follows from it. Boron in silicon is bound by roughly 45 meV. The warped point-charge value is close to this, but with rough parameters and no short-range term the agreement may be partly accidental. The spherical 32.5 meV is only a reference level, and the chemical difference between acceptor species lies outside both models.

Three scales limit the picture of an isolated, occupied acceptor. They are evaluated here with the spherical binding and radius; the warped values (45 meV, 2.2 nm) roughly double the two fields and raise the density to about $5\times10^{18}$ cm$^{-3}$. Thermal energy at 300 K is 25.9 meV, close to the binding, and the valence band offers far more states than a lightly doped sample has acceptors. Such a sample is therefore mostly ionized at room temperature; the occupied fraction grows with doping and on cooling. The field that drops the binding energy over the mean radius is $32.5\ \text{mV}/2.98\ \text{nm}=0.11$ MV/cm; this is a scale, not a threshold. In a field $\mathcal E$ the top of the Coulomb barrier lies at $-2\sqrt{e^3\mathcal E/\kappa}$, which falls to the unshifted level already at $\mathcal E=\kappa E^2/(4e^3)\approx0.02$ MV/cm, and tunnelling sets in below that. Both fields refer to direct ionization of a single centre; in a cold doped sample, impact ionization by free holes empties the acceptors at far lower fields. With a hydrogen-like radius $a=\tfrac23\times2.98=2.0$ nm, the rough overlap criterion $N^{1/3}a=0.25$ gives $N=2\times10^{18}$ cm$^{-3}$. This roughly marks where the bound states merge; interactions between neighbouring acceptors already matter at lower densities.
